# Two diffusion paths, one fitted slope: projecting copper electromigration life

## Problem

A model copper line fails when a void at its cathode end reaches a critical length $L_c$. Copper leaves the void edge along two parallel paths: the interface between copper and its cap (I), and the grain boundaries (G). Each path contributes its own velocity to the void edge, and the two velocities add.

The following premises hold throughout:

- The void starts at zero length at time zero and grows at constant velocity $v$ at a given temperature.
- The current density, the critical length and the line structure are the same in every test and in use.
- Each contribution follows an Arrhenius law with a positive prefactor that does not depend on temperature.

The failure time is therefore $t_f=L_c/v$. The failure rate is here defined as its reciprocal, $\lambda=1/t_f=v/L_c$. Temperatures are those of the line itself.

All material parameters in this table are assumed values of the model.

| Quantity | Interface | Grain boundaries |
|---|---:|---:|
| Activation energy (eV) | 0.85 | 1.15 |
| Edge velocity at 600 K (nm/s) | 6 × 10⁻⁴ | 9 × 10⁻⁴ |

The critical length is also assumed: $L_c$ = 100 nm. The stress temperatures are $T_1$ = 560 K and $T_2$ = 640 K, and the use temperature is $T_u$ = 380 K.

1. Derive the apparent activation energy of the total rate and its change with $1/k_BT$.
2. Evaluate the rates and apparent energies at the three temperatures.
3. Draw a straight Arrhenius line through the two stress points, project it to use, and compare the projected life with the model's life.
4. Show that the sign of the projection error follows from the premises, and find an upper bound on the use rate.

## Solution

### 1. Apparent energy and curvature

Let $\beta=1/(k_BT)$, so that a colder line has a larger $\beta$. For any number of parallel paths,

$$
\lambda(\beta)=\sum_i\lambda_i,\qquad \lambda_i=A_i e^{-\beta E_i}.
$$

The apparent activation energy is defined as the negative local slope of the Arrhenius plot:

$$
E_{app}=-\frac{d\ln\lambda}{d\beta}
=\frac{\sum_i E_i\lambda_i}{\sum_i\lambda_i}
=\sum_i w_iE_i,\qquad w_i=\frac{\lambda_i}{\lambda}.
$$

It is the mean of the activation energies, weighted by each path's share of the rate. The shares depend on temperature. Since $d\lambda_i/d\beta=-E_i\lambda_i$ and $d\lambda/d\beta=-E_{app}\lambda$, the quotient rule gives

$$
\frac{dw_i}{d\beta}=-w_i(E_i-E_{app}).
$$

Multiplication by $E_i$ and summation yield

$$
\frac{dE_{app}}{d\beta}=-\left(\sum_i w_iE_i^2-E_{app}^2\right)=-\mathrm{Var}(E).
$$

Hence $d^2\ln\lambda/d\beta^2=\mathrm{Var}(E)\ge0$. If at least two paths have different energies, the variance is positive and $\ln\lambda$ is strictly convex in $\beta$.

For the two paths here, with $w_G$ the grain-boundary share,

$$
E_{app}=E_I+w_G(E_G-E_I),\qquad
\mathrm{Var}(E)=w_G(1-w_G)(E_G-E_I)^2.
$$

### 2. Rates at stress and in use

The known velocities at $T_0$ = 600 K fix the prefactors. With $\beta_0=1/(k_BT_0)$,

$$
\lambda_i(\beta)=\frac{v_i(T_0)}{L_c}\,e^{-E_i(\beta-\beta_0)}.
$$

At $T_0$, $\beta_0$ = 19.34 eV⁻¹; at $T_1$, $\beta_1$ = 20.72 eV⁻¹. The interface contribution at $T_1$ is therefore

$\lambda_I$ = (6 × 10⁻⁴ nm/s) / (100 nm) × exp[−(0.85 eV)(1.381 eV⁻¹)] = 1.85 × 10⁻⁶ s⁻¹.

The other entries follow in the same way.

| Quantity | 640 K | 560 K | 380 K |
|---|---:|---:|---:|
| $\beta$ (eV⁻¹) | 18.13 | 20.72 | 30.54 |
| $\lambda_I$ (s⁻¹) | 1.68 × 10⁻⁵ | 1.85 × 10⁻⁶ | 4.41 × 10⁻¹⁰ |
| $\lambda_G$ (s⁻¹) | 3.61 × 10⁻⁵ | 1.84 × 10⁻⁶ | 2.30 × 10⁻¹¹ |
| $\lambda$ (s⁻¹) | 5.29 × 10⁻⁵ | 3.69 × 10⁻⁶ | 4.64 × 10⁻¹⁰ |
| $w_G$ | 0.683 | 0.498 | 0.0496 |
| $E_{app}$ (eV) | 1.05 | 0.999 | 0.865 |
| $\mathrm{Var}(E)$ (eV²) | 0.0195 | 0.0225 | 0.00424 |

On cooling, the path with the higher activation energy loses its share, and the apparent energy moves toward $E_I$.

### 3. The single-slope projection

The line through the two stress points has the activation energy

$$
E_{fit}=\frac{\ln(\lambda_2/\lambda_1)}{\beta_1-\beta_2}.
$$

Numerically, $E_{fit}$ = 2.662 / (2.590 eV⁻¹) = 1.028 eV.

Extending this line from $T_1$ to use gives

$$
\lambda_{proj}=\lambda_1e^{-E_{fit}(\beta_u-\beta_1)}.
$$

The interval is $\beta_u-\beta_1$ = 9.816 eV⁻¹, so the exponent is −10.09 and $\lambda_{proj}$ = 1.53 × 10⁻¹⁰ s⁻¹.

The corresponding failure times are:

- projected by the straight line: $1/\lambda_{proj}$ = 6.52 × 10⁹ s;
- given by the two-path model: $1/\lambda_u$ = 2.15 × 10⁹ s.

The straight line underestimates the use failure rate, and overestimates the life, by a factor of 3.03.

### 4. Why the error has this sign

Integrating the definition of $E_{app}$ between the stress points gives

$$
E_{fit}=\frac{1}{\beta_1-\beta_2}\int_{\beta_2}^{\beta_1}E_{app}\,d\beta.
$$

The fitted energy is thus the average of $E_{app}$ over the stress interval. The energy that would connect $T_1$ correctly to use is the average over the colder interval:

$$
E_{use}=\frac{1}{\beta_u-\beta_1}\int_{\beta_1}^{\beta_u}E_{app}\,d\beta.
$$

Because $E_{app}$ falls strictly as $\beta$ rises, $E_{use}<E_{fit}$. The projection error is

$$
\ln\frac{\lambda_u}{\lambda_{proj}}=(\beta_u-\beta_1)(E_{fit}-E_{use})>0.
$$

For this line, $E_{use}$ = 0.9150 eV. The difference from $E_{fit}$ is 0.113 eV; multiplied by 9.816 eV⁻¹, it gives a logarithmic error of 1.11, which reproduces the factor found above.

The sign does not depend on the chosen numbers. It follows for a line through two error-free stress points, extended to a lower temperature, when parallel paths have positive constant prefactors and at least two different activation energies.

The lowest activation energy supplies a bound on the other side. A weighted mean of $E_I$ and the larger $E_G$ exceeds $E_I$, so $E_{use}>E_I$ and

$$
\lambda_{proj}<\lambda_u<\lambda_1e^{-E_I(\beta_u-\beta_1)}.
$$

In numbers, 1.53 × 10⁻¹⁰ s⁻¹ < 4.64 × 10⁻¹⁰ s⁻¹ < 8.78 × 10⁻¹⁰ s⁻¹. Projecting from $T_1$ with $E_I$ therefore gives a lower bound of 1.14 × 10⁹ s on the model's life in use. This bound needs the measured total rate at $T_1$ and the lowest activation energy, but not the shares of the two paths.